# The Bragg-frequency mode of gain- and loss-coupled DFB lasers

## Model, conventions and result

A single-mode InGaAsSb ridge of length $L$ carries a lateral chromium grating of period $\Lambda$. The grating is modelled as a pure modulation of gain and loss. There is no index modulation, and the ends $z=0$ and $z=L$ do not reflect.

Fields vary as $e^{i\omega t}$, so $e^{-i\beta z}$ travels towards $+z$. All gains are modal amplitude gains; power gains are twice as large. Let $\beta_0=\pi/\Lambda$, let $\delta=\beta(\omega)-\beta_0$ be the detuning, and let the net gain be $\alpha+2\kappa_g\cos 2\beta_0z$, with mean $\alpha$. To first order in detuning and gain, the modal field obeys

$$E''+\left[\beta_0^2+2i\beta_0\,a(z)\right]E=0,\qquad a(z)=\sigma+2\kappa_g\cos2\beta_0z,\qquad \sigma=\alpha-i\delta .\tag{1}$$

In the notation where the modulation term in the bracket is $4\kappa\beta_0\cos2\beta_0z$, the coupling is $\kappa=i\kappa_g$. A shift of the grating phase can be absorbed into the phase of one of the two counter-running waves, so $\kappa_g>0$ is taken.

At threshold a steady field exists at real $\omega$ without an incident wave. The result to be derived is that the mode with the smallest $\alpha$ has $\delta=0$ and

$$\gamma=\kappa_g\sinh\gamma L,\qquad \alpha=\kappa_g\cosh\gamma L .\tag{2}$$

Here $\gamma$ is real and nonzero for $\kappa_gL<1$. At $\kappa_gL=1$ the limit $\gamma\to0$ gives $\alpha=\kappa_g$. For $\kappa_gL>1$, $\gamma=iq$ with $0<qL<\pi$, and

$$q=\kappa_g\sin qL,\qquad \alpha=\kappa_g\cos qL .\tag{3}$$

The required mean gain passes through zero at $\kappa_gL=\pi/2$.

## Route 1: envelopes and a boundary-value problem

Write $E=R(z)e^{-i\beta_0z}+S(z)e^{i\beta_0z}$ with slowly varying $R$ and $S$. Insert this in (1), drop $R''$, $S''$ and the terms in $e^{\pm3i\beta_0z}$, and collect the two remaining exponentials:

$$R'=\sigma R+\kappa_gS,\qquad S'=-\sigma S-\kappa_gR .\tag{4}$$

With no incident waves, $R(0)=0$ and $S(L)=0$.

**Eigenvalue condition.** Differentiating the first equation and eliminating $S$ gives $R''=\gamma^2R$ with $\gamma^2=\sigma^2-\kappa_g^2$. For $\gamma\ne0$, the condition at $z=0$ gives

$$R=\sinh\gamma z,\qquad S=\frac{\gamma\cosh\gamma z-\sigma\sinh\gamma z}{\kappa_g}.$$

The condition $S(L)=0$ requires $\sigma=\gamma\coth\gamma L$. Then $\kappa_g^2=\sigma^2-\gamma^2=\gamma^2/\sinh^2\gamma L$, so

$$\gamma=\pm\kappa_g\sinh\gamma L,\qquad \sigma=\pm\kappa_g\cosh\gamma L,$$

with the same sign in both equations.

Take the upper sign. For real $\gamma$, the condition is $\kappa_gL=\gamma L/\sinh\gamma L$. Its right side falls from 1 to 0 as $\gamma L$ grows from 0, which gives one positive root for $\kappa_gL<1$. For $\gamma=iq$, the condition is $\kappa_gL=qL/\sin qL$. Its right side rises from 1 without bound on $0<qL<\pi$, which gives one root there for $\kappa_gL>1$. In both cases $\sigma$ is real, so $\delta=0$, and (2) and (3) follow.

**Why this mode is the lowest.** Call its gain $\alpha_0$ and its envelopes $R_0,S_0$. Up to a common factor they are

- $\sinh\gamma z$ and $\sinh\gamma(L-z)$ for $\kappa_gL<1$;
- $z$ and $L-z$ for $\kappa_gL=1$;
- $\sin qz$ and $\sin q(L-z)$ for $\kappa_gL>1$.

All are positive inside the laser. Let $R,S$ be any other mode, with gain $\alpha$ and detuning $\delta$. Away from isolated zeros, (4) gives

$$|R|'\le\alpha|R|+\kappa_g|S|,\qquad |S|'\ge-\alpha|S|-\kappa_g|R| .$$

Combining these with (4) for $R_0,S_0$, the terms in $\kappa_g$ cancel:

$$\left(S_0|R|-R_0|S|\right)'\le(\alpha-\alpha_0)\left(S_0|R|+R_0|S|\right).\tag{5}$$

The bracket on the left vanishes at both ends. Integration over the length therefore gives $\alpha\ge\alpha_0$.

Equality would require $R$ and $S$ to have a common phase $\varphi(z)$. The first equation of (4) would then give $\varphi'=-\delta$ and the second $\varphi'=+\delta$, so $\delta=0$. Every detuned mode thus needs more mean gain than the Bragg-frequency mode.

## Route 2: growth of a reflection coefficient

This route starts again from (1) and looks for a pole of the reflection coefficient. Define $R$ and $S$ through both the field and its slope:

$$E=Re^{-i\beta_0z}+Se^{i\beta_0z},\qquad E'=i\beta_0\left(-Re^{-i\beta_0z}+Se^{i\beta_0z}\right).$$

Consistency of the two definitions, together with (1), gives

$$R'=a\left(R+Se^{2i\beta_0z}\right),\qquad S'=-a\left(S+Re^{-2i\beta_0z}\right).$$

No derivative has been dropped. The ratio $r=R/S$ is the reflection coefficient, referred to $z=0$, of the part of the laser between 0 and $z$ for a wave arriving from the right. It obeys

$$r'=a(z)\left[e^{2i\beta_0z}+2r+r^2e^{-2i\beta_0z}\right],\qquad r(0)=0 .\tag{6}$$

For $|\sigma|,\kappa_g\ll\beta_0$, $r$ changes little within one period, and the coefficients may be averaged. The average of $a$ is $\sigma$, and that of $a\,e^{\pm2i\beta_0z}$ is $\kappa_g$. Hence

$$r'=\kappa_g+2\sigma r+\kappa_gr^2 .\tag{7}$$

Near a pole the same averaging is applied to $1/r$, which is small there. Threshold means output without input, so $r$ must be infinite at $z=L$.

**At the Bragg frequency.** For $\delta=0$, $r$ is real and grows from zero. If $\alpha>-\kappa_g$, it first becomes infinite at the length

$$\ell(\alpha)=\int_0^\infty\frac{dr}{\kappa_g(1+r^2)+2\alpha r}.\tag{8}$$

For $|\alpha|<\kappa_g$, put $\alpha=\kappa_g\cos\theta$ with $0<\theta<\pi$. Completing the square gives

$$\kappa_g\ell=\int_0^\infty\frac{dr}{(r+\cos\theta)^2+\sin^2\theta}=\frac{\theta}{\sin\theta}.$$

For $\alpha>\kappa_g$, put $\alpha=\kappa_g\cosh u$ with $u>0$. Partial fractions give

$$\kappa_g\ell=\frac{1}{2\sinh u}\ln\frac{e^u}{e^{-u}}=\frac{u}{\sinh u}.$$

For $\alpha=\kappa_g$, the integral gives $\kappa_g\ell=1$. Setting $\ell=L$, $u=\gamma L$ and $\theta=qL$ reproduces (2) and (3).

**Away from the Bragg frequency.** For general $\sigma$, (7) implies

$$|r|'\le\kappa_g(1+|r|^2)+2\alpha|r| .$$

If $\alpha\le-\kappa_g$, the right side is at most $\kappa_g(1-|r|)^2$. Then $|r|$ stays below 1 and no mode exists. If $\alpha>-\kappa_g$, a pole cannot occur before $\ell(\alpha)$, so any mode satisfies $L\ge\ell(\alpha)$. For $\delta\ne0$ the inequality is strict, because $r=\kappa_gz+\sigma\kappa_gz^2+\dots$ leaves the real axis at once and its modulus falls behind.

By (8), $\ell$ decreases with $\alpha$. A detuned mode therefore needs a larger $\alpha$ than the one for which $\ell(\alpha)=L$.

## The zero crossing and the metal grating

With $\theta=qL$, (3) reads $\kappa_gL=\theta/\sin\theta$ and $\alpha L=\theta\cot\theta$. Both $\theta=\pi/2$ and $\kappa_gL=\pi/2$ hold where $\alpha=0$. There

$$\frac{d(\alpha L)}{d(\kappa_gL)}=-\frac{\pi}{2},$$

so the mean gain changes sign from positive to negative.

| $\kappa_gL$ | $\gamma L$ | $\alpha L$ |
|---|---|---|
| 1/2 | 2.18 | 2.23 |
| 1 | 0 | 1 |
| $\pi/2$ | $i\pi/2$ | 0 |
| 2 | $i\,\times$ 1.90 | −0.638 |

The power balance from (4) at $\delta=0$, with real envelopes, is

$$(R^2-S^2)'=2\alpha(R^2+S^2)+4\kappa_gRS .$$

At $\alpha=0$ the last term supplies the whole output: the standing wave is stronger where the net gain is positive.

Zero mean net gain does not mean zero pumping. Let the active region supply a uniform gain $g$, and let the metal add an amplitude loss $a_p$ over a fraction $D$ of each period. With $z=0$ midway between metal strips,

$$\alpha=g-Da_p,\qquad \kappa_g=\frac{a_p\sin\pi D}{\pi}\le Da_p .\tag{9}$$

Since $\alpha>-\kappa_g$, the active gain $g=\alpha+Da_p$ is positive at every coupling strength.

For a model device, assume $a_p=$ 60 cm⁻¹, $D=$ 0.5 and $L=$ 0.9 mm. Then $\kappa_g=$ 19.1 cm⁻¹ and $\kappa_gL=$ 1.72, which lies beyond the crossing. Equation (3) gives $qL=$ 1.70 and $\alpha=$ −2.53 cm⁻¹. The active region must still supply $g=$ 27.5 cm⁻¹, or a modal power gain of 54.9 cm⁻¹.

## What each route assumes

Both routes assume one transverse mode, a linear medium at threshold, a uniform first-order grating, non-reflecting ends, purely imaginary coupling, and detuning and gain small compared with $\beta_0$.

**Route 1** also assumes that the envelopes vary slowly enough to drop their second derivatives and the waves $e^{\pm3i\beta_0z}$. It treats threshold as an eigenvalue problem for $\sigma$, and orders the modes by comparison with positive envelopes.

**Route 2** keeps the second-order wave equation (1) up to (6), and then assumes that the reflection coefficient, or its inverse near a pole, can be averaged over a period. It treats threshold as a pole, and orders the modes by the length at which a pole can first appear.